# Linear Sheet Doping for a Uniform Lateral Field in Semiconductor-on-Insulator

## Result and geometry

An n-type drift layer of thickness $t$ lies on an oxide of thickness $b$, which rests on a grounded conducting substrate. The coordinate $x$ runs along the layer from the source contact ($x=0$, potential zero) to the drain contact ($x=L$, potential $V>0$). The coordinate $y$ runs downward from the top surface. If the layer is fully depleted and no electric flux leaves its top, the donor sheet density

$$
S(x)=\frac{V}{4\pi L d}\,x,\qquad d=\frac{b}{k_o}+\frac{t-c}{k_y}
\tag{1}
$$

gives a lateral field of constant magnitude $E=V/L$ along the top surface, away from the contacts. Here $k_o$ and $k_y$ are the relative permittivities of the oxide and, vertically, of the layer, and $c$ is the mean depth of the donors. For donors spread evenly through the layer, $c=t/2$.

The algebra uses atomic units, in which $e=1$ and $4\pi\varepsilon_0=1$. Replacing $1/4\pi$ by $\varepsilon_0$ and dividing by the elementary charge gives the laboratory form $S=\varepsilon_0Vx/(eLd)$. The length $d$ is the vacuum gap that would have the same capacitance per area as the path from the mean donor depth to the substrate.

## Derivation

Let the donor concentration be $N(x,y)=S(x)p(y)$, with $\int_0^t p\,dy=1$, so that $S$ is the number of donors per area and

$$
c=\int_0^t y\,p(y)\,dy .
\tag{2}
$$

Full depletion means that ionized donors are the only charge in the layer. Its lateral permittivity $k_x$ may differ from $k_y$. The potential $\phi$ then obeys

$$
k_x\phi_{xx}+k_y\phi_{yy}=-4\pi S(x)p(y)\quad(0<y<t),
\tag{3}
$$

$$
\phi_{xx}+\phi_{yy}=0\quad(t<y<t+b),
\tag{4}
$$

where subscripts $x$ and $y$ on $\phi$ denote derivatives. The boundary conditions are

$$
\phi_y(x,0)=0,\qquad \phi(x,t+b)=0,
\tag{5}
$$

with $\phi$ and the normal displacement continuous at $y=t$.

The requirement is $\phi(x,0)=Ex$. The electric field $-\phi_x$ then points from drain to source with magnitude $E$. Try

$$
\phi(x,y)=Ex\,g(y),\qquad g(0)=1,\quad g'(0)=0 .
\tag{6}
$$

Since (6) is linear in $x$, $\phi_{xx}=0$. The lateral permittivity drops out of (3), which becomes

$$
k_yEx\,g''(y)=-4\pi S(x)p(y).
\tag{7}
$$

The left side is $x$ times a function of $y$, so $S$ must be proportional to $x$. The constant of proportionality follows from the vertical potential drops.

Define $P(y)=\int_0^y p\,dy'$, the fraction of donors above depth $y$. Integrating (7) from the top, where $g'=0$, gives

$$
\phi_y=-\frac{4\pi S}{k_y}P(y).
\tag{8}
$$

The potential falls downward because flux from the positive donors runs to the substrate. A second integration gives the drop across the layer. Integration by parts evaluates the integral that appears:

$$
\int_0^tP\,dy=\big[yP\big]_0^t-\int_0^t y\,p\,dy=t-c .
\tag{9}
$$

Therefore

$$
\phi(x,0)-\phi(x,t)=\frac{4\pi S}{k_y}(t-c).
\tag{10}
$$

At the bottom of the layer $P=1$, so the downward displacement is $-k_y\phi_y=4\pi S$. Continuity passes it to the oxide, where $\phi_y=-4\pi S/k_o$. The oxide potential

$$
\phi(x,y)=\frac{4\pi S(x)}{k_o}(t+b-y)
\tag{11}
$$

has this slope and vanishes at the substrate. It is linear in $x$ and in $y$ separately, so both second derivatives in (4) vanish. Its value at $y=t$ is

$$
\phi(x,t)=\frac{4\pi S\,b}{k_o}.
\tag{12}
$$

Adding (10) and (12) gives $Ex=4\pi S d$, which is (1). No assumption of a thin layer or slow lateral variation was used. Equations (6) to (12) solve the two-dimensional equations exactly in a strip without end conditions.

**Uniqueness within linear profiles.** Suppose two profiles of the form $S=s_0+s_1x$, with the same $p$, give the same top potential and zero top flux. Let $\Delta S$ be their difference. The difference of the potentials starts at the top with zero value and zero slope, and these data fix its continuation downward. Because $\Delta S$ is linear in $x$, the integrations above apply to it unchanged and give the value $-4\pi\,\Delta S\,d$ at the substrate. Both potentials vanish there, so $\Delta S=0$. This argument does not exclude profiles that are not linear in $x$.

## Depth dependence and two limits

Below the surface the lateral field is $E\,g(y)$. From (8),

$$
g(y)=1-\frac{1}{k_yd}\int_0^yP\,dy',\qquad
g(t)=\frac{b/k_o}{d}.
\tag{13}
$$

At each depth the lateral field does not vary with $x$, but its value decreases downward. For even doping $P=y/t$, and $g=1-y^2/(2k_ytd)$.

When the oxide dominates, $b/k_o\gg(t-c)/k_y$, (1) reduces to $S=k_oVx/(4\pi Lb)$ and $g(t)$ approaches one. The layer then acts as one plate of a capacitor whose charge must follow the local potential.

In the opposite limit, $b\to0$ with even doping, $d=t/(2k_y)$. With $N=S/t$, (1) becomes

$$
t^2=\frac{2k_y\,Ex}{4\pi N(x)} .
\tag{14}
$$

This is the one-sided depletion-width relation for a potential $Ex$. Now $g(t)=0$: the bottom of the layer is grounded and has no lateral field.

## Why the layer can be depleted, and at which bias

Full depletion was assumed and must be consistent with the potential found. Since $P\ge0$, $g$ falls from one to $g(t)\ge0$, so $0\le\phi\le V$ for $0\le x\le L$. Electrons have their lowest potential energy at the drain and leave there. The source must not replace them: it has to block electrons, as a p-type body or a Schottky barrier does. An ohmic source would inject electrons into the layer, and full depletion would fail. Away from the contacts, holes are driven down to the oxide interface and then, if $g(t)>0$, along it toward the source. Near the drain, electrons remain where $V-\phi$ is comparable with $k_BT/e$, which sets a thin edge. It is wider than $k_BT/(eE)$, because donors close to the contact send part of their flux sideways into it and weaken the lateral field there.

The profile is matched to one bias. Suppose that $S$ is kept fixed and the drain is set to $V'$ instead of $V$.

- For $V'<V$, the strip potential $Ex$ exceeds the drain potential beyond $x=LV'/V$, but the contact lowers the potential within an end layer, whose length $1/q$ is derived below. The layer remains depleted only while the potential still rises all the way to the contact. The sideways flux of the nearby donors has already weakened the field there, so little slope is left to absorb a deficit. In the 12 µm example below, with no flux through the top, the slope at the contact vanishes at a deficit of about 8 V, and a deficit of 40 V lifts the fully depleted solution 0.6 V above $V'$ near the drain. Electrons then collect there, and full depletion fails locally.
- For $V'>V$, depletion persists, but the interior potential is still $4\pi Sd=Ex$. The excess $V'-V$ must fall in a layer next to the drain.

As long as the layer stays depleted, the doping therefore sets the interior field, and the end layer at the drain absorbs the mismatch.

## End layers

Take each contact to fill the full depth of the layer and to extend outward over the oxide. At the drain, (6) gives $Vg(y)$, whereas the contact imposes $V$ at every depth. The oxide potential also changes from a ramp to a constant under the contact. A correction $u$ is needed, and it satisfies the equations without charge.

At distance $s$ from a contact, try $u=e^{-qs}Y(y)$. In the layer $k_xq^2Y+k_yY''=0$. With zero slope at the top,

$$
Y=\cos(qry),\qquad r=\sqrt{k_x/k_y}.
\tag{15}
$$

In the oxide $Y''=-q^2Y$, and the grounded substrate requires $Y=B\sin[q(t+b-y)]$. Continuity of potential and of displacement gives

$$
\cos(qrt)=B\sin(qb),\qquad
k_yr\sin(qrt)=k_oB\cos(qb),
\tag{16}
$$

where a common factor $-q$ has been cancelled in the second equation. Dividing the second by the first, and using $k_yr=\sqrt{k_xk_y}$,

$$
\sqrt{k_xk_y}\,\tan(qrt)\tan(qb)=k_o .
\tag{17}
$$

The smallest positive root gives the longest end layer. If $qrt$ and $qb$ are small, the tangents equal their arguments and $q^{-2}=k_xtb/k_o$. The lateral permittivity, absent from the interior law, reappears here. A uniform central field requires $L$ to be several times $1/q$.

**Uniform doping as a contrast.** For constant $S=S_0$, the strip solution has the constant top potential $4\pi S_0d$. A long device then has no lateral field in its interior, and the whole bias falls in the end layers. If the total donor charge equals that of the graded profile, the plateau lies at $V/2$. Keeping the slowest mode alone, the end field is about $qV/2$.

## Charge at the interface and flux through the top

A fixed charge density $Q$ at the layer-oxide interface sends its flux through the oxide alone. It adds $4\pi Qb/k_o$ to (12), so

$$
\phi(x,0)=4\pi Sd+\frac{4\pi Qb}{k_o}.
\tag{18}
$$

The shift does not depend on $x$. It leaves the interior field unchanged, and the contacts undo it within the end layers.

An insulator above the layer breaks the first condition in (5). Let it fill the half-space above with permittivity $k_t$, and let the surface potential be $0$ for $x<0$, $Ex$ in the drift region, and $V$ for $x>L$. This ramp is a sum of steps of height $E\,dx'$ at positions $x'$. At height $h$, the harmonic potential of a unit step is $\frac12+\frac1\pi\arctan[(x-x')/h]$, which tends to zero or one at the surface on the two sides of the step. Hence

$$
\phi(x,h)=E\int_0^L\left[\frac12+\frac1\pi\arctan\frac{x-x'}{h}\right]dx' .
\tag{19}
$$

The upward field is $-\partial\phi/\partial h$. Differentiating the arctangent gives

$$
-\frac{\partial\phi}{\partial h}
=\frac E\pi\int_0^L\frac{x-x'}{(x-x')^2+h^2}\,dx'
=\frac{E}{2\pi}\ln\frac{x^2+h^2}{(L-x)^2+h^2}.
\tag{20}
$$

At the surface, $h\to0$, this becomes $(E/\pi)\ln[x/(L-x)]$. Flux leaves the layer in the drain half and enters it in the source half. An added surface sheet $\sigma_t$ supplies this flux if $4\pi\sigma_t$ equals $k_t$ times the upward field:

$$
\sigma_t(x)=\frac{k_tE}{4\pi^2}\ln\frac{x}{L-x}.
\tag{21}
$$

The layer below then again sees no top flux, and (1) applies to the remaining donors. Near the source, $S$ tends to zero while $\sigma_t$ is negative and grows in magnitude. The total becomes negative there, so acceptors would be needed. The logarithm diverges at both contacts, so a real sheet must be cut off close to them.

## A 600 V drift region in 4H-SiC on oxide

Take $V=600$ V, $L=12$ µm, $t=0.5$ µm, $b=2$ µm and even doping. Rough permittivities are $k_x=9.7$, $k_y=10$ and $k_o=3.9$. The target field is $600/12=50$ V/µm, or 0.50 MV/cm, and

$$
d=\frac{2}{3.9}+\frac{0.25}{10}=0.513+0.025=0.538\ \text{µm}.
\tag{22}
$$

With $\varepsilon_0/e=5.526\times10^5\ \text{V}^{-1}\text{cm}^{-1}$, the dose at the drain is

$$
S(L)=\frac{5.526\times10^5\times600}{0.5378\times10^{-4}}\ \text{cm}^{-2}
=6.17\times10^{12}\ \text{cm}^{-2},
\tag{23}
$$

or $1.73\times10^{-4}$ per square bohr. It rises from zero by $5.14\times10^{11}$ cm$^{-2}$ per micron. Division by $t$ gives a concentration of $1.23\times10^{17}$ cm$^{-3}$ at the drain.

Toward the drain, the vertical fields at the bottom of the layer and in the oxide exceed the lateral one. At the drain end of the strip solution, the field at the bottom of the layer is $V/(k_yd)=1.12$ MV/cm. The oxide field is $g(t)V/b=0.9535\times600/2=286$ V/µm, or 2.86 MV/cm.

Equation (17) gives an end-layer length of 1.99 µm. The small-argument formula gives $\sqrt{9.7\times0.5\times2/3.9}=1.58$ µm, which is 21% below the full root because $qb$ is about one. The midpoint of the device is three decay lengths from each contact.

A numerical solution of the two-dimensional Poisson equation, including the contacts and the oxide, tests these results. In a 30 µm device with the same $E$, the midpoint potential is 750.02 V against the predicted 750 V. The bottom-to-top field ratio is 0.9535, as in (13), and the fitted end-layer length agrees with (17) to about 0.1%. A further test used donors weighted as $e^{-3y/t}$ and a doubled $k_x$, with $c$ from (2). The midpoint stayed within 0.2% of 750 V, whereas using $c=t/2$ would have changed $d$ by 2%.

In the 12 µm device the top field between $0.2L$ and $0.8L$ lies from 0.495 to 0.514 MV/cm, and its peak over the whole drift region is 0.541 MV/cm, 8% above the target. Uniform doping with the same total donor charge, at the same bias and dimensions, gives a peak of 1.77 MV/cm, at the source. The slowest-mode estimate, which is the same for both ends, is $300/1.993=151$ V/µm, or 1.5 MV/cm; it omits the higher modes.

The same estimate shows the cost of excess bias. At 660 V with unchanged doping, the extra 60 V would add about $60/1.993=30$ V/µm at the drain, or 0.3 MV/cm. Spreading it over the full length would add 0.05 MV/cm.

## Neglected effects and the real device

Flux through the top lowers the central field noticeably. With 100 µm of oxide above the layer and the doping left at (1), the central top field falls to 0.439–0.481 MV/cm, which is 4 to 12% below the target. The total drop must still be 600 V. The central 7.2 µm carries between 316 and 347 V, so the outer 4.8 µm must average 0.53 to 0.59 MV/cm.

For this oxide, (21) asks for $-3.8\times10^{11}$ cm$^{-2}$ at $0.25L$ and $+3.8\times10^{11}$ cm$^{-2}$ at $0.75L$. These are 24% and 8% of the local ideal doses. The total changes sign at $x=1.37$ µm. With the full correction, including its negative part, the central field returns to 0.497–0.509 MV/cm. This range is slightly narrower than without a top insulator. In the 30 µm device, where the ends matter less, the correction reduces the largest field error between $0.3L$ and $0.7L$ from 8.0% to 0.3% of the target.

An interface charge of $10^{11}$ elementary charges per cm$^2$ shifts the interior potential by 9.3 V according to (18); the numerical solution of the long device gives the same value to this precision. The slowest-mode estimate of the resulting end field is $9.28/1.993=4.7$ V/µm, 9% of the target. Without top flux, the top field at the drain contact is only about 4 V/µm, so a positive charge of this density already brings the layer to the edge of full depletion. Excess doping acts in the same way. If the dose is too high by a fraction $\delta$, the strip potential near the drain rises by $600\delta$ V, and the estimated end field $600\delta/1.993$ V/µm reaches 4 V/µm at $\delta\approx1.3\%$. Crossing this edge is mild at first. With electrons holding the potential at $V$ where they collect, excess doses of 5% and 10% leave about 0.06 and 0.18 µm undepleted next to the drain and raise the peak top field to 0.57 and 0.59 MV/cm. With the thick top oxide, the smallest lateral field at the drain contact is about 52 V/µm, and the edge moves to an excess dose of about 20%, an interface charge of about $1.2\times10^{12}$ cm$^{-2}$, or a bias deficit of about 100 V.

Other effects are smaller in this example. The built-in potential, bounded roughly by the 3.3 eV gap, is at most 0.55% of the bias. The length $k_BT/(eE)$ at 450 K is 0.8 nm; the weaker top field at the drain contact, about 4 V/µm, raises the thermal edge to roughly 8 nm for a potential drop of $k_BT/e$. Electrons from a heavily doped contact reach a few times farther, which is still far below $1/q$. For electrons tunnelling from a silicon substrate into the oxide, a rough barrier of 3.1 eV and mass of 0.42 electron masses give a Fowler–Nordheim exponent of 84 at the ideal oxide field, and a negligible current.

Impact ionization was sized with the rough law $\alpha=(3\times10^6\ \text{cm}^{-1})\exp[-(17\ \text{MV/cm})/F]$ for both carriers, where $F$ is the total field. Along horizontal paths on the grid used, the largest integral of $\alpha$ is 0.03 without top flux and 0.06 with the top oxide. These values are not converged: refining the grid at the sharp drain corner raises the first to about 0.07 and the second to about 0.09, on paths within 1 nm of the oxide interface, and both still depend on the grid. Avalanche for equal coefficients requires an integral of one. These paths are not the field lines, and the sharp drain corner is resolved only to the numerical grid, so the integrals do not predict a breakdown voltage.

Set beside real 4H-SiC, and away from the sharp contact corners, the layer field is below the rough critical field of 2 to 3 MV/cm, and the oxide field is below the rough oxide strength of 10 MV/cm. For a critical field $F_c$ in that range, an ideal one-sided vertical junction can hold 600 V at a doping of at most $\varepsilon_0k_yF_c^2/(2eV)$, or 1.8 to $4.1\times10^{16}$ cm$^{-3}$. The drain-end doping is 3 to 7 times this limit; here the substrate takes up the donor flux. The dimensions are round design choices, not those of a particular product. Real devices have passivation above the layer and charge at the oxide interface. The first can move the central field by the 4 to 12% found above for thick oxide. The second scales linearly: $10^{12}$ charges per cm$^2$, a plausible rough value for a SiC-oxide interface, would shift the interior potential of a long device by 93 V and spoil the match at the contacts. If the charge is positive and no flux leaves the top, the 12 µm layer is undepleted over about 0.5 µm next to the drain, and the top field at the source rises to 1.0 MV/cm. With the thick top oxide, this charge lies just inside the limit of full depletion. Equation (1) is therefore a starting profile for a long, fully depleted layer with small top flux and small interface charge. The margin for full depletion at the drain depends on the top boundary. In the 12 µm example it is only about 1% of excess dose, or a positive interface charge slightly below $10^{11}$ cm$^{-2}$, when no flux leaves the top, and about 20%, or about $10^{12}$ cm$^{-2}$, under thick oxide. A dose somewhat below (1) gives more room, at the price of a higher field at the drain. For a larger known interface charge, (18) shows that $S$ must be lowered by $Qb/(k_od)$ to restore the potential $Ex$, which for positive $Q$ requires acceptors near the source; for a thick top insulator, (21) gives the added surface sheet. Neither correction removes the end layers of a short device.

## Computed results

```
Drain bias: 600 V
Drift length: 12 um
Layer thickness: 0.5 um
Buried oxide thickness: 2 um
Layer lateral relative permittivity (rough): 9.7
Layer vertical relative permittivity (rough): 10
Oxide relative permittivity: 3.9
Target lateral field: 0.5 MV/cm
Effective distance d: 0.5378 um
Dose at drain: 6.165e+12 cm^-2
Dose at drain, atomic units: 0.0001726 bohr^-2
Dose slope: 5.138e+11 cm^-2/um
Donor concentration at drain: 1.233e+17 cm^-3
Bottom/top lateral field, formula: 0.9535
Bottom/top lateral field, solver: 0.9535
Vertical layer field at drain, ideal: 1.116 MV/cm
Buried oxide field at drain, ideal: 2.861 MV/cm
End-layer length, formula: 1.993 um
End-layer length, solver: 1.994 um
Long test device length: 30 um
Long device midpoint potential, formula: 750 V
Long device midpoint potential, solver: 750.018 V
Peak top field, graded doping: 0.5413 MV/cm
Peak top field, uniform doping: 1.769 MV/cm
Top field over 0.2L-0.8L, no top flux: 0.4950 to 0.5134 MV/cm
Top field over 0.2L-0.8L, thick top oxide: 0.4392 to 0.4802 MV/cm
Top field over 0.2L-0.8L, compensated top oxide: 0.4970 to 0.5087 MV/cm
Ideal dose at 0.25L: 1.541e+12 cm^-2
Top-oxide correction at 0.25L: -3.768e+11 cm^-2
Ideal dose at 0.75L: 4.624e+12 cm^-2
Top-oxide correction at 0.75L: 3.768e+11 cm^-2
Compensated dose changes sign at x: 1.369 um
Long device central field error, top oxide: 7.981 %
Long device central error, compensated: 0.334 %
Interface charge considered: 1e+11 e/cm^2
Interface-charge potential shift, formula: 9.28 V
Interface-charge potential shift, solver: 9.27 V
Band gap used as built-in bound (rough): 3.3 eV
Built-in potential bound / bias: 0.55 %
Temperature of use: 450 K
Thermal length kT/(eE): 0.7756 nm
Ionization prefactor (rough): 3e+06 cm^-1
Ionization field scale (rough): 17 MV/cm
Largest row ionization integral, no top flux: 0.031
Largest row ionization integral, top oxide: 0.056
Substrate-oxide barrier (rough): 3.1 eV
Oxide tunnelling mass (rough): 0.42 electron masses
Tunnelling exponent: 84.47
Tunnelling current density: 2e-30 A/cm^2
```
